# Estimating the transport mean free path in a GaN channel: test program

```python
# Result under test: the transport mean free path of a degenerate 2D electron
# gas is l = hbar*k_F*mu/e, k_F = sqrt(2*pi*n), about 100 nm for
# n = 1e13 cm^-2 and mu = 2000 cm^2/(V s), whatever the effective mass.
# n: sheet density, mu: mobility, m: effective mass, tau: momentum
# relaxation time, tau_q: mean time between collisions, E_F: Fermi energy.
# One parabolic subband with two spin states; SI units inside the program.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm

hbar, e, m_e, k_B = const.hbar, const.e, const.m_e, const.k
density = 1e13 * 1e4
mobility = 2000 * 1e-4
mass_ratio = 0.2
mass = mass_ratio * m_e
temperature = 300.0

k_F = np.sqrt(2 * np.pi * density)
v_F = hbar * k_F / mass
tau = mass * mobility / e
path = hbar * k_F * mobility / e
E_F = (hbar * k_F)**2 / (2 * mass)

# Count the allowed wave vectors of a periodic square box directly.
radius = 400
box_side = 2 * np.pi * radius / k_F
axis = np.arange(-radius, radius + 1)
states = 2 * np.count_nonzero(axis[:, None]**2 + axis[None, :]**2 <= radius**2)
counted_density = states / box_side**2
assert abs(counted_density / density - 1) < 1e-3


def angular_kinetics(test_mass, forwardness, time_between):
    """Mobility from a steady field; path from the motion of one electron."""
    size = 72
    angle = 2 * np.pi * np.arange(size) / size
    kernel = np.exp(forwardness * np.cos(angle[:, None] - angle[None, :]))
    kernel /= kernel.sum(axis=0)
    collision = (kernel - np.eye(size)) / time_between
    speed = hbar * k_F / test_mass
    # Linear response to a unit force along x, on the Fermi circle.
    response = np.linalg.lstsq(collision, -speed * np.cos(angle),
                               rcond=1e-12)[0]
    states_per_energy = test_mass / (np.pi * hbar**2)
    flux = states_per_energy * speed * np.mean(np.cos(angle) * response)
    found_mobility = e * flux / density
    # Add up the mean x displacement of an electron started along x.
    step = 0.05 * time_between
    propagator = expm(collision * step)
    probability = np.zeros(size)
    probability[0] = 1.0
    displacement = 0.0
    old_velocity = speed
    for _ in range(3000):
        probability = propagator @ probability
        new_velocity = speed * np.dot(np.cos(angle), probability)
        displacement += 0.5 * step * (old_velocity + new_velocity)
        old_velocity = new_velocity
    return found_mobility, displacement, speed * time_between


tau_q = 1e-13
for test_ratio in (0.2, 0.4):
    for forwardness in (0.0, 2.0):
        mu_num, path_num, hop = angular_kinetics(test_ratio * m_e,
                                                 forwardness, tau_q)
        # Tolerance covers the trapezoidal time integration.
        assert abs(path_num / (hbar * k_F * mu_num / e) - 1) < 5e-4
        norm = quad(lambda a: np.exp(forwardness * np.cos(a)), 0, np.pi)[0]
        mean_cos = quad(lambda a: np.cos(a) * np.exp(forwardness * np.cos(a)),
                        0, np.pi)[0] / norm
        assert abs(path_num * (1 - mean_cos) / hop - 1) < 5e-4
        if test_ratio == 0.2 and forwardness == 2.0:
            example = (mu_num, path_num, hop, mean_cos)

# Conductivity written with the mobility and with the mean free path.
sheet_conductivity = density * e * mobility
assert abs(e**2 / const.h * k_F * v_F * tau / sheet_conductivity - 1) < 1e-10

# Evaluation in Gaussian units: erg s, cm, esu and statvolt.
hbar_cgs = hbar * 1e7
e_esu = 10 * const.c * e
mobility_cgs = 2000 * const.c / 1e6
path_cm = hbar_cgs * np.sqrt(2 * np.pi * 1e13) * mobility_cgs / e_esu
assert abs(path_cm * 1e-2 / path - 1) < 1e-10


def chemical_potential(T):
    """Chemical potential at fixed density, written without overflow."""
    return E_F + k_B * T * np.log1p(-np.exp(-E_F / (k_B * T)))


def energy_moment(power, T):
    """Integral of (E/E_F)^power times -df/dE over positive energies."""
    potential = chemical_potential(T)
    lower = max(-potential / (k_B * T), -40.0)

    def integrand(x):
        energy = max(potential + x * k_B * T, 0.0) / E_F
        return energy**power / (4 * np.cosh(x / 2)**2)

    return (quad(integrand, lower, 0, epsabs=1e-11)[0]
            + quad(integrand, 0, 40, epsabs=1e-11)[0])


def thermal_path(exponent, T):
    """Average of v*tau for tau ~ E^exponent at the given mobility."""
    prefactor = tau / energy_moment(1 + exponent, T)
    average = energy_moment(exponent + 0.5, T) / energy_moment(0, T)
    return v_F * prefactor * average


thermal_energy = k_B * temperature
potential_300 = chemical_potential(temperature)


def occupied(q):
    energy = E_F * q**2
    return q / (np.exp((energy - potential_300) / thermal_energy) + 1)


density_from_k = k_F**2 / np.pi * quad(occupied, 0, 4)[0]
assert abs(density_from_k / density - 1) < 1e-7
# A constant relaxation time must give mu = e*tau/m at any temperature.
assert abs(energy_moment(1, temperature) - 1) < 1e-7
thermal_paths = {r: thermal_path(r, temperature) for r in (-0.5, 0.0, 1.0)}
for r, value in thermal_paths.items():
    assert 90e-9 < value < 110e-9
    assert abs(thermal_path(r, 10.0) / path - 1) < 1e-3
assert 90e-9 < path < 110e-9

thermal_speed = np.sqrt(2 * thermal_energy / mass)
classical_path = thermal_speed * tau
assert 0.4 < classical_path / path < 0.6

print(f"Sheet density n = {density / 1e4:.3e} cm^-2")
print(f"Mobility mu = {mobility * 1e4:.0f} cm^2/(V s)")
print(f"Model effective mass = {mass_ratio:.2f} electron masses")
print(f"Temperature = {temperature:.0f} K")
print(f"Counted density / n = {counted_density / density:.5f}")
print(f"Fermi wave number k_F = {k_F / 1e2:.4e} cm^-1")
print(f"Fermi wavelength = {2 * np.pi / k_F * 1e9:.2f} nm")
print(f"Relaxation time tau = {tau * 1e12:.4f} ps")
print(f"Fermi velocity v_F = {v_F * 1e2:.3e} cm/s")
print(f"Transport mean free path l = {path * 1e9:.1f} nm")
print(f"Product k_F l = {k_F * path:.1f} (no unit)")
print(f"Sheet resistance = {1 / sheet_conductivity:.1f} ohm per square")
print(f"Gaussian: hbar = {hbar_cgs:.4e} erg s")
print(f"Gaussian: e = {e_esu:.4e} esu")
print(f"Gaussian: one statvolt = {const.c / 1e6:.2f} V")
print(f"Gaussian: mobility = {mobility_cgs:.4e} cm^2/(statV s)")
print(f"Gaussian: l = {path_cm:.4e} cm")
print(f"Fermi energy E_F = {E_F / e * 1e3:.1f} meV")
print(f"Thermal energy kT = {thermal_energy / e * 1e3:.2f} meV")
print(f"Ratio E_F/kT = {E_F / thermal_energy:.2f} (no unit)")
print(f"Chemical potential at 300 K = {potential_300 / e * 1e3:.1f} meV")
for r, value in thermal_paths.items():
    print(f"Thermal path, tau ~ E^({r:.1f}) = {value * 1e9:.1f} nm")
print(f"Classical thermal speed = {thermal_speed * 1e2:.3e} cm/s")
print(f"Path from classical speed = {classical_path * 1e9:.1f} nm")
print("Forward-scattering illustration (separate model):")
print(f"  time between collisions = {tau_q * 1e12:.2f} ps")
print(f"  mean cosine of angle = {example[3]:.4f} (no unit)")
print(f"  distance between collisions = {example[2] * 1e9:.1f} nm")
print(f"  transport mean free path = {example[1] * 1e9:.1f} nm")
print(f"  mobility = {example[0] * 1e4:.0f} cm^2/(V s)")
print("all assertions hold")
```

Running it gives:

```
Sheet density n = 1.000e+13 cm^-2
Mobility mu = 2000 cm^2/(V s)
Model effective mass = 0.20 electron masses
Temperature = 300 K
Counted density / n = 0.99994
Fermi wave number k_F = 7.9267e+06 cm^-1
Fermi wavelength = 7.93 nm
Relaxation time tau = 0.2274 ps
Fermi velocity v_F = 4.588e+07 cm/s
Transport mean free path l = 104.3 nm
Product k_F l = 82.7 (no unit)
Sheet resistance = 312.1 ohm per square
Gaussian: hbar = 1.0546e-27 erg s
Gaussian: e = 4.8032e-10 esu
Gaussian: one statvolt = 299.79 V
Gaussian: mobility = 5.9958e+05 cm^2/(statV s)
Gaussian: l = 1.0435e-05 cm
Fermi energy E_F = 119.7 meV
Thermal energy kT = 25.85 meV
Ratio E_F/kT = 4.63 (no unit)
Chemical potential at 300 K = 119.4 meV
Thermal path, tau ~ E^(-0.5) = 107.0 nm
Thermal path, tau ~ E^(0.0) = 102.8 nm
Thermal path, tau ~ E^(1.0) = 97.0 nm
Classical thermal speed = 2.132e+07 cm/s
Path from classical speed = 48.5 nm
Forward-scattering illustration (separate model):
  time between collisions = 0.10 ps
  mean cosine of angle = 0.6978 (no unit)
  distance between collisions = 45.9 nm
  transport mean free path = 151.8 nm
  mobility = 2910 cm^2/(V s)
all assertions hold
```
